Oscillator strengths of the hydrogenic 1s to np lines

**Q:** You claim that the strengths of all the 1s to np lines of hydrogen follow from one closed formula. Before I believe it, tell me what "strength" means here and which atom you are describing.

**A:** The atom is one nonrelativistic electron bound to a fixed point nucleus. I use atomic units: lengths in bohr, energies in hartree. For nuclear charge Z = 1 the levels are Eₙ = −1/(2n²), so the transition energy is

ΔE = Eₙ − E₁ = (1/2)(1 − 1/n²).

The light is treated in the electric-dipole approximation. The absorption oscillator strength, summed over the three final np orbitals, is

fₙ = (2/3) ΔE Σₘ |⟨npm|**r**|1s⟩|²,

where |**r**|² means the sum over the three Cartesian components. The dipole operator does not act on spin, so a 1s electron of given spin reaches np orbitals of the same spin, and no spin factor appears.

**Q:** Why only Z = 1? I might want He⁺.

**A:** The number is the same. Put r = ρ/Z in the Hamiltonian −∇²/2 − Z/r. Both terms acquire a factor Z², and what multiplies it is the Hamiltonian for Z = 1 in the variable ρ. Energies therefore scale as Z² and lengths as 1/Z. The product ΔE |**r**|² does not change.

**Q:** There are three components and three final orbitals. How do you avoid miscounting?

**A:** Write each orbital as a real radial function times an angular one, and separate **r** = r r̂. The radial part of every matrix element is

Dₙ = ∫₀^∞ R₁₀ Rₙ₁ r³ dr,

with r² from the volume element and r from the dipole. For the angular part, use the real p functions Yᵢ = √(3/4π) r̂ᵢ, with i = x, y, z. Since Y₀₀ = 1/√(4π),

r̂ᵢ Y₀₀ = Yᵢ/√3.

The overlap of this with Yⱼ is δᵢⱼ/√3. Of the nine combinations, three are nonzero and each contributes 1/3, so the angular sum is 1. Passing from the real functions to those labelled by m is a unitary change of basis, which leaves the sum unchanged. Hence

Σₘ |⟨npm|**r**|1s⟩|² = Dₙ²,

fₙ = (2/3)(1/2)(1 − 1/n²) Dₙ² = [(n² − 1)/(3n²)] Dₙ².  (1)

**Q:** Then everything hangs on Rₙ₁. I do not want it taken from a table.

**A:** Set u = r Rₙ₁. For l = 1 the centrifugal term l(l+1)/(2r²) is 1/r², and the radial equation is

−u″/2 + (1/r² − 1/r) u = −u/(2n²),

or

u″ = (2/r² − 2/r + 1/n²) u.

Near the origin the acceptable solution goes as r²; at large r it must decay as e^(−r/n), apart from powers. So take u = g L(x), with g = r² e^(−r/n) and x = 2r/n. Differentiating g gives

g′ = (2/r − 1/n) g,
g″ = [(2/r − 1/n)² − 2/r²] g = [2/r² − 4/(nr) + 1/n²] g.

Each derivative of L with respect to r brings a factor 2/n. Substitute and divide by g; the terms 2/r² and 1/n² cancel:

(4/n²) L″ + (4/n)(2/r − 1/n) L′ + [2/r − 4/(nr)] L = 0.

Multiplication by nr/2 turns the three coefficients into 2r/n = x, 4 − x and n − 2:

x L″ + (4 − x) L′ + (n − 2) L = 0.  (2)

**Q:** A second-order equation has two solutions. Which one is yours?

**A:** The one regular at x = 0. The other starts as x⁻³, which makes u go as 1/r, and that is not normalizable. Insert L = Σⱼ aⱼ xʲ in (2) and collect the power xʲ:

(j + 1)(j + 4) aⱼ₊₁ = (j − n + 2) aⱼ.

The right side vanishes at j = n − 2, so the regular solution is a polynomial of degree n − 2, fixed up to a constant factor.

**Q:** Squaring such a polynomial and integrating gives a double sum. How will that ever become a closed form?

**A:** By treating the polynomials of all degrees together. Consider

G(x,t) = (1 − t)⁻⁴ exp[−xt/(1 − t)] = Σₖ Lₖ(x) tᵏ.  (3)

Since the derivative of t/(1 − t) is 1/(1 − t)²,

∂G/∂x = −[t/(1 − t)] G,
∂²G/∂x² = [t²/(1 − t)²] G,
∂G/∂t = [4/(1 − t) − x/(1 − t)²] G.

Now form x ∂²G/∂x² + (4 − x) ∂G/∂x + t ∂G/∂t. The terms without x are −4t/(1 − t) + 4t/(1 − t) = 0. Those proportional to x have the factor

t²/(1 − t)² + t/(1 − t) − t/(1 − t)² = [t² + t(1 − t) − t]/(1 − t)² = 0.

The combination vanishes. Because t ∂/∂t multiplies tᵏ by k, the coefficient of tᵏ says

x Lₖ″ + (4 − x) Lₖ′ + k Lₖ = 0.

This is (2) for k = n − 2.

**Q:** Are these coefficients really polynomials, and not zero by accident?

**A:** Expand the exponential in (3):

G = Σⱼ [(−x)ʲ/j!] tʲ (1 − t)^(−j−4).

With C(a,b) the binomial coefficient, the coefficient of t^(k−j) in (1 − t)^(−j−4) is C(k+3, j+3). For k = n − 2,

Lₙ₋₂(x) = Σⱼ C(n+1, j+3) (−x)ʲ/j!,  j = 0 to n − 2.  (4)

At x = 0 this equals C(n+1, 3), which is not zero. The radial function is therefore

Rₙ₁ = Aₙ r e^(−r/n) Lₙ₋₂(2r/n),

and only the constant Aₙ is missing.

**Q:** Find it, then. A wrong normalization would spoil every strength.

**A:** The condition ∫ Rₙ₁² r² dr = 1, with r = nx/2, reads

Aₙ² (n/2)⁵ N = 1,  N = ∫₀^∞ x⁴ e^(−x) [Lₙ₋₂(x)]² dx.

Multiply G(x,t) by G(x,s), for small t and s. Together with e^(−x), the exponent is −bx, where

b = 1 + t/(1 − t) + s/(1 − s) = (1 − ts)/[(1 − t)(1 − s)].

Using ∫₀^∞ x⁴ e^(−bx) dx = 24/b⁵,

∫₀^∞ x⁴ e^(−x) G(x,t) G(x,s) dx = 24 (1 − t)(1 − s)/(1 − ts)⁵.

N is the coefficient of tᵏsᵏ with k = n − 2. In (1 − t)(1 − s) = 1 − t − s + ts, only 1 and ts can lead to equal powers of t and s. Since (1 − y)⁻⁵ = Σₘ C(m+4, 4) yᵐ,

N = 24 [C(k+4, 4) + C(k+3, 4)]
 = (k+1)(k+2)(k+3) [(k+4) + k]
 = (n − 1) n (n + 1) · 2n
 = 2n²(n² − 1).

Therefore

Aₙ² = (32/n⁵)/[2n²(n² − 1)] = 16/[n⁷(n² − 1)].  (5)

**Q:** Now the dipole integral. Here n sits in the exponential and also labels the polynomial. Can you still use a generating function?

**A:** Yes, if the two roles are kept apart. Hold n fixed in the exponential and in the argument 2r/n, expand in t, and set k = n − 2 at the end.

The normalized ground state is R₁₀ = 2e^(−r), because 4∫ r² e^(−2r) dr = 4 · 2/8 = 1. Thus

Dₙ = 2AₙJₙ,  Jₙ = ∫₀^∞ r⁴ e^(−r(1+1/n)) Lₙ₋₂(2r/n) dr.

Replace the polynomial by G(2r/n, t). The exponent becomes −br, with

b = (n + 1)/n + (2/n) t/(1 − t)
 = [(n + 1)(1 − t) + 2t]/[n(1 − t)]
 = [(n + 1) − (n − 1)t]/[n(1 − t)].

Let q = (n − 1)/(n + 1). Then b = [(n + 1)/n](1 − qt)/(1 − t), and the integral is

(1 − t)⁻⁴ · 24/b⁵ = 24 [n/(n + 1)]⁵ (1 − t)/(1 − qt)⁵.

The coefficient of tᵏ in 24(1 − t)/(1 − qt)⁵ is

24 [C(k+4, 4) qᵏ − C(k+3, 4) q^(k−1)]
 = (k+1)(k+2)(k+3) q^(k−1) [(k+4)q − k].

For k = n − 2 the last bracket is

(n + 2)(n − 1)/(n + 1) − (n − 2)
 = [(n² + n − 2) − (n² − n − 2)]/(n + 1)
 = 2n/(n + 1).

Collecting the factors,

Jₙ = [n/(n + 1)]⁵ · (n − 1)n(n + 1) · [(n − 1)/(n + 1)]^(n−3) · 2n/(n + 1)
 = 2n⁷ (n − 1)^(n−2)/(n + 1)^(n+2).  (6)

The exponent of n + 1 is −5 + 1 − (n − 3) − 1 = −(n + 2). For n = 2 the factor q^(n−3) is 1/q = 3, which is finite, so that case needs no separate treatment.

**Q:** Put the pieces together, and let me see the powers.

**A:** From (5) and (6),

Dₙ² = 4Aₙ²Jₙ²
 = 4 · 16/[n⁷(n − 1)(n + 1)] · 4n¹⁴ (n − 1)^(2n−4)/(n + 1)^(2n+4)
 = 2⁸ n⁷ (n − 1)^(2n−5)/(n + 1)^(2n+5).

Equation (1) multiplies this by (n − 1)(n + 1)/(3n²). That removes two powers of n, raises the exponent of n − 1 by one, and cancels one power of n + 1 in the denominator:

fₙ = 2⁸ n⁵ (n − 1)^(2n−4)/[3 (n + 1)^(2n+4)],  n = 2, 3, 4, …  (7)

**Q:** Show me one line with numbers, so that I can follow the factors.

**A:** Take 1s to 3p. Equations (5) and (6) give A₃ = 0.030241 bohr^(−5/2) and J₃ = 8.54297 bohr⁵, so

D₃ = 2 × 0.030241 × 8.54297 = 0.5167 bohr.

The transition energy is ΔE = (1/2)(1 − 1/9) = 0.4444 hartree, and

f₃ = (2/3) × 0.4444 × (0.5167)² = 0.0791.

Equation (7) gives the fraction directly:

f₃ = 2⁸ · 3⁵ · 2²/(3 · 4¹⁰) = 81/1024 = 0.079102.

For 1s to 2p it gives f₂ = 8192/19683 = 0.416197, about five times as much.

**Q:** Those numbers rest on the same algebra. Is there a check that does not use your polynomials?

**A:** The numerical check also solves the radial equation on a grid, by finite differences, and computes the strengths from the resulting energies and orbitals. For 1s to 2p it finds 0.416211 with Z = 1 and 0.416253 with Z = 2, against 0.416197 from (7).

The excess is about four times larger for Z = 2. That is what a three-point formula should give: its error goes as the square of the step, and the same step is twice as large when measured against an orbital of half the size. The difference between the two charges thus belongs to the grid, not to the atom.

**Q:** Now large n. The bases n − 1 and n + 1 become nearly equal, but their exponents grow without bound. You cannot just replace both by n.

**A:** No; that would lose a factor e⁻⁴. Take the logarithm of n³fₙ:

ln(n³fₙ) = ln(256/3) + 8 ln n + (2n − 4) ln(n − 1) − (2n + 4) ln(n + 1).

Write ln(n ∓ 1) = ln n + ln(1 ∓ 1/n). The total coefficient of ln n is 8 + (2n − 4) − (2n + 4) = 0. What remains can be grouped as

ln(n³fₙ) = ln(256/3) + 2n[ln(1 − 1/n) − ln(1 + 1/n)] − 4 ln(1 − 1/n²).

For n ≥ 2 both logarithmic series converge:

2n[ln(1 − 1/n) − ln(1 + 1/n)] = −4 − Σⱼ 4/[(2j + 1)n^(2j)],
−4 ln(1 − 1/n²) = Σⱼ 4/[j n^(2j)],

with j = 1, 2, 3, … in both sums. Since 4/j − 4/(2j + 1) = 4(j + 1)/[j(2j + 1)],

ln(n³fₙ) = ln(256/3) − 4 + Σⱼ 4(j + 1)/[j(2j + 1)n^(2j)].  (8)

The sum vanishes as n → ∞, so

n³fₙ → 256/(3e⁴) = 1.5629,  that is, fₙ ≈ 1.56/n³.  (9)

The −4 comes from the growing exponents 2n acting on bases that differ from n by one.

**Q:** How large must n be before I may use 1.56/n³?

**A:** The first term of the sum in (8) has coefficient 4 · 2/(1 · 3) = 8/3, hence

n³fₙ = [256/(3e⁴)] [1 + 8/(3n²) + O(1/n⁴)].

Every term of the sum is positive and decreases with n, so n³fₙ falls steadily towards its limit from above, and the limiting law underestimates every line. Relative to fₙ, and with the unrounded constant, it is low by 53% at n = 2, by 10% at n = 5, by 2.6% at n = 10 and by 0.67% at n = 20. It is a poor substitute for (7) in the first few lines and a good one for Rydberg states.

**Q:** I accept the limit as algebra, but why a third power? An np orbital grows in size as n². I would have expected the dipole to grow as well.

**A:** The dipole integral contains the 1s function, which confines it to small r. What matters is how much of the np orbital lies there. Hold r fixed and let n grow in (4). Then

C(n+1, j+3) → n^(j+3)/(j+3)!,  Aₙ → 4/n^(9/2),  e^(−r/n) → 1,

and therefore

n^(3/2) Rₙ₁ → 4r Σⱼ (−2r)ʲ/[j!(j + 3)!],  j = 0, 1, 2, …  (10)

The Bessel function J₃(z) = Σⱼ (−1)ʲ (z/2)^(2j+3)/[j!(j + 3)!], taken at z = √(8r), has (z/2)² = 2r. The sum in (10) is thus J₃(√(8r))/(2r)^(3/2), and

n^(3/2) Rₙ₁ → √(2/r) J₃(√(8r)).

Near the nucleus, high np orbitals share one shape and differ at leading order only by the amplitude n^(−3/2). The reason is visible in the radial equation: the binding energy 1/(2n²) becomes negligible beside the Coulomb potential there. The probability of finding the electron in a fixed inner region falls as n⁻³, and so does Dₙ². Since ΔE tends to the constant 1/2, fₙ inherits the same power.

**Q:** You took a limit term by term in a sum whose length grows with n, and you will now put it under an integral. Is that allowed?

**A:** A bound independent of n justifies both. We have C(n+1, j+3) ≤ (n + 1)^(j+3)/(j + 3)!, and 1 + 1/n ≤ 3/2. The absolute values of the terms in n^(3/2)Rₙ₁ therefore add up to at most a constant times

r Σⱼ (3r)ʲ/[j!(j + 3)!] ≤ r Σⱼ (3r)ʲ/(j!)² ≤ r e^(2√(3r)).

The last step holds because the square of Σⱼ (3r)^(j/2)/j! contains all the terms (3r)ʲ/(j!)² and other positive ones. Multiplied by r³e^(−r), the bound is integrable, so the limit may be taken inside. With R₁₀ = 2e^(−r) and ∫ r^(j+4) e^(−r) dr = (j + 4)!,

n^(3/2) Dₙ → 8 Σⱼ (−2)ʲ (j + 4)!/[j!(j + 3)!]
 = 8 Σⱼ (−2)ʲ (j + 4)/j!
 = 8(−2 + 4)e⁻²
 = 16/e² = 2.1654 bohr.

Here Σⱼ (−2)ʲ/j! = e⁻² and Σⱼ j(−2)ʲ/j! = −2e⁻². Equation (1) then gives n³fₙ → (1/3)(16/e²)² = 256/(3e⁴), in agreement with (9) but without using (7).

**Q:** Does the constant 1.56 have a meaning of its own?

**A:** It is a strength per unit energy. The spacing of neighbouring levels at large n is approximately dEₙ/dn = 1/n³. Dividing fₙ by this spacing leaves 1.56 per hartree. The lines weaken and crowd together at the same rate, so the strength in a narrow energy interval just below the ionization limit, wide enough to hold many lines, is nearly uniform.

**Q:** Where must I stop trusting the formula?

**A:** Wherever one of the assumptions gives way.

- In an atom with other electrons the potential is not purely Coulombic near the nucleus. That is the region where the integral is formed, so neither (7) nor the constant in (9) carries over.
- At high nuclear charge the electron is relativistic, and the dipole approximation weakens too. The photon wavenumber is ΔE/c, with c about 137 in atomic units. Since ΔE is below Z²/2, over the 1s radius 1/Z the phase of the light changes by less than (Z²/2)/(cZ) = Z/(2c), roughly Z/274. This is small for hydrogen and no longer negligible for heavy one-electron ions.
- Fine structure splits each np level in two. Equation (7) then refers to the two components together, to the accuracy of the nonrelativistic model.
- An external electric field mixes np with other orbitals of the same n and the same m about the field axis; the 2p orbitals with m = ±1 have no such partner. In this model those orbitals are degenerate, so even a weak field mixes them. The strength is then shared among several lines, and (7) gives their sum, not a single one. The splitting it produces is of the order of the field times their spatial extent, which grows as n², so a given field spreads high levels most. Once that splitting is no longer small compared with the spacing n⁻³ between neighbouring n, the mixing of orbitals with different n cannot be neglected, and (7) gives even that sum only approximately.

Numbers as computed

```
Worked line 1s to 3p, Z = 1
A_3 = 0.030241 bohr^(-5/2)
J_3 = 8.542969 bohr^5
D_3 = 0.516689 bohr
dE = 0.444444 hartree
f_3 = 81/1024 = 0.079102 (dimensionless)
f_2 = 8192/19683 = 0.416197 (dimensionless)
Table: D_n in bohr; f_n and n^3 f_n dimensionless;
last column: error of limit/n^3 relative to f_n, in percent
n= 2 D=1.290266 f=4.1620e-01 n^3f=3.32957 error=-53.059%
n= 3 D=0.516689 f=7.9102e-02 n^3f=2.13574 error=-26.820%
n= 4 D=0.304584 f=2.8991e-02 n^3f=1.85543 error=-15.764%
n= 5 D=0.208704 f=1.3938e-02 n^3f=1.74229 error=-10.294%
n= 6 D=0.155135 f=7.7995e-03 n^3f=1.68469 error=-7.227%
n=10 D=0.069748 f=1.6054e-03 n^3f=1.60537 error=-2.643%
n=20 D=0.024321 f=1.9668e-04 n^3f=1.57340 error=-0.665%
n=40 D=0.008569 f=2.4462e-05 n^3f=1.56554 error=-0.167%
Finite-difference f_n (dimensionless), Z = 1 and Z = 2
n=2 Z=1: 0.416211  Z=2: 0.416253  closed form: 0.416197
n=3 Z=1: 0.079102  Z=2: 0.079104  closed form: 0.079102
n=4 Z=1: 0.028991  Z=2: 0.028991  closed form: 0.028991
n=5 Z=1: 0.013938  Z=2: 0.013938  closed form: 0.013938
n=6 Z=1: 0.007799  Z=2: 0.007799  closed form: 0.007799
Limit of n^3 f_n = 1.562935 (dimensionless)
n^2 (n^3 f_n/limit - 1) at n=40: 2.66964 (dimensionless)
Predicted limit of that quantity: 2.66667 (dimensionless)
Limit of n^(3/2) D_n, Bessel integral = 2.165365 bohr
Largest deviation of n^(3/2) R_n1 from the Bessel form,
for r from 0.5 to 5 bohr, in bohr^(-3/2):
n=50: 2.824e-04  n=100: 7.057e-05  ratio: 4.001
```
